**Energy balance and net phonon emission in a uniform field**

The program tests $R_{\rm net}=qFv/E_{\rm ph}$, where $R_{\rm net}$ is emission minus absorption per electron, $q$ the elementary charge, $F$ the field, $v$ the drift velocity and $E_{\rm ph}$ the phonon energy. For 100 kV/cm, $10^7$ cm/s and 60 meV it prints $1.67\times10^{13}$ per second. In an ensemble Monte Carlo model it asserts that counted phonon events agree with the separately averaged velocity within 2%; the output shows 0.3%. It also asserts the balance with stored energy during the first 50 fs, the cancellation of emission and absorption at zero field within 10%, and the lower bound on gross emission. A second run asserts the power sum for 60 and 20 meV phonons. For a path in an ellipsoidal valley, with the field oblique to its axes, it asserts that the field's work equals the gain in band energy. The sizes of the neglected effects are estimates from rough silicon-like inputs.

## Numerical check

```python
"""
Result under test: in steady state the net phonon emission rate per electron is
    R_net = R_em - R_ab = q F v / E_ph
F: electric field, v: drift velocity along the force, E_ph: phonon energy,
R_em, R_ab: emission and absorption rates per electron.
An ensemble Monte Carlo model counts phonon events and separately averages the
group velocity. Band: E(1 + a E) = p^2/(2m), with a the nonparabolicity.
Energies are in eV. The model uses SI units for time, velocity and field.
Band and scattering parameters are rough silicon-like choices.
"""
import numpy as np
from scipy.constants import e as q, m_e, k as k_B, h, hbar, pi

# Inputs of the estimate
field_cm = 1.0e5       # V/cm
velocity_cm = 1.0e7    # cm/s
E_ph = 0.060           # eV
temperature = 300.0    # K
power = field_cm * velocity_cm       # eV/s per electron
R_net = power / E_ph                 # 1/s
assert abs(R_net / 1.7e13 - 1) < 0.03

# Model parameters
kT = k_B * temperature / q
a = 0.5                # 1/eV
mass = 0.26 * m_e
C_optical = 2.0e13     # 1/s, multiplies density-of-states factor in sqrt(eV)
C_second = 3.0e13      # 1/s, total strength of the second mechanism
E_low = 0.020          # eV, low-energy phonon used in the second run
n_electrons = 2000
dt = 0.5e-15           # s


def bose(energy):
    return 1.0 / np.expm1(energy / kT)


def dos(energy):
    x = np.maximum(energy, 0.0)
    return np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x)


def band_energy(gamma):
    return (np.sqrt(1 + 4 * a * gamma) - 1) / (2 * a)


def simulate(field, E_second, steps, seed):
    """Log per step: mean velocity, mean energy, four event counts/electron.
    Events: optical emission, absorption, second emission, absorption.
    E_second = 0 makes the second mechanism elastic."""
    rng = np.random.default_rng(seed)
    # Scaled momentum u = p/sqrt(2 m q), so u^2 is in eV.
    u = rng.normal(0, np.sqrt(kT / 2), (3, n_electrons))
    ux, ut2 = u[0].copy(), u[1]**2 + u[2]**2
    initial_energy = band_energy(ux**2 + ut2).mean()
    kick = q * field * dt / np.sqrt(2 * mass * q)
    speed_unit = np.sqrt(2 * q / mass)
    N1 = bose(E_ph)
    if E_second > 0:
        N2 = bose(E_second)
        emit_part = (N2 + 1) / (2 * N2 + 1)
    else:
        emit_part = 0.5
    shifts = np.array([-E_ph, E_ph, -E_second, E_second])
    log = np.empty((steps, 6))
    for i in range(steps):
        middle = ux + kick / 2
        root = np.sqrt(1 + 4 * a * (middle**2 + ut2))   # equals 1 + 2 a E
        log[i, 0] = speed_unit * np.mean(middle / root)
        ux += kick
        energy = band_energy(ux**2 + ut2)
        c1 = dt * C_optical * (N1 + 1) * dos(energy - E_ph)
        c2 = c1 + dt * C_optical * N1 * dos(energy + E_ph)
        c3 = c2 + dt * C_second * emit_part * dos(energy - E_second)
        c4 = c3 + dt * C_second * (1 - emit_part) * dos(energy + E_second)
        assert c4.max() < 1.0
        r = rng.random(n_electrons)
        hit = np.flatnonzero(r < c4)
        rh = r[hit]
        kind = ((rh >= c1[hit]).astype(int) + (rh >= c2[hit])
                + (rh >= c3[hit]))
        new = energy[hit] + shifts[kind]
        gamma = new * (1 + a * new)
        cosine = rng.uniform(-1, 1, len(hit))
        ux[hit] = np.sqrt(gamma) * cosine
        ut2[hit] = gamma * (1 - cosine**2)
        energy[hit] = new
        log[i, 1] = energy.mean()
        log[i, 2:] = np.bincount(kind, minlength=4) / n_electrons
    return initial_energy, log


def window_rates(log, start, stop):
    """Mean velocity (m/s), mean energy (eV), four event rates (1/s)."""
    part = log[start:stop]
    return part[:, 0].mean(), part[:, 1].mean(), part[:, 2:].mean(axis=0) / dt


field = field_cm * 100   # V/m
steps, warm = 8000, 4000

# Steady state, optical phonons plus elastic scattering
W_start, log = simulate(field, 0.0, steps, 11)
v_mc, W_mc, rates = window_rates(log, warm, steps)
net_mc = rates[0] - rates[1]
formula_mc = field * v_mc / E_ph
assert abs(net_mc / formula_mc - 1) < 0.02   # finite ensemble, finite time
N_ph = bose(E_ph)
assert rates[0] > (N_ph + 1) * net_mc

# Switch-on interval: stored energy must be included
early = 100
v_early, _, r_early = window_rates(log, 0, early)
input_early = field * v_early * early * dt
stored_early = log[early - 1, 1] - W_start
phonon_early = E_ph * (r_early[0] - r_early[1]) * early * dt
assert abs(input_early - stored_early - phonon_early) < 0.01 * input_early
assert phonon_early < 0.5 * input_early

# Equilibrium: emission and absorption cancel
_, log_zero = simulate(0.0, 0.0, 6000, 12)
_, _, r_zero = window_rates(log_zero, 2000, 6000)
assert r_zero[0] > 0
assert abs(r_zero[0] - r_zero[1]) < 0.1 * r_zero[0]   # counting noise

# A low-energy phonon replaces elastic scattering
_, log_two = simulate(field, E_low, steps, 13)
v_two, W_two, r_two = window_rates(log_two, warm, steps)
net_opt, net_low = r_two[0] - r_two[1], r_two[2] - r_two[3]
input_two = field * v_two
loss_two = E_ph * net_opt + E_low * net_low
assert abs(loss_two / input_two - 1) < 0.02
low_share = E_low * net_low / loss_two
assert low_share > 0

# Work done in a tilted ellipsoidal, nonparabolic valley
masses = np.array([0.92, 0.19, 0.19]) * m_e
direction = np.array([1.0, 2.0, 0.5])
direction /= np.linalg.norm(direction)
times = np.linspace(0, 30e-15, 3001)
p0 = np.array([1.0, -2.0, 1.5]) * 1e-26
p = p0 + q * field * times[:, None] * direction
E_path = band_energy((p**2 / (2 * masses)).sum(axis=1) / q)
v_path = p / masses / (1 + 2 * a * E_path[:, None])
work = np.trapezoid(field * (v_path @ direction), times) \
    if hasattr(np, "trapezoid") else np.trapz(field * (v_path @ direction), times)
gain = E_path[-1] - E_path[0]
assert abs(work - gain) < 1e-5 * abs(gain)

# Start-up scale from the Monte Carlo energy and velocity
tau_W = (W_mc - W_start) / (field * v_mc)
length_W = v_mc * tau_W

# Neglected effects, using rough silicon-like values
density = 1e17                     # 1/cm^3
gap = 1.12                         # eV
ion_a, ion_b = 7e5, 1.2e6          # 1/cm and V/cm
ion_coefficient = ion_a * np.exp(-ion_b / field_cm)
ion_share = ion_coefficient * gap / field_cm
m_tunnel = 0.2 * m_e
wkb = 4 * np.sqrt(2 * m_tunnel) * (gap * q)**1.5 / (3 * q * hbar * field)
N_c = 6 * 2 * (2 * pi * 0.32 * m_e * k_B * temperature / h**2)**1.5 * 1e-6
lifetime = 5e-12                   # s
mode_fraction = 0.1
cells = 4 / (0.543e-7)**3          # primitive cells per cm^3
extra_N = density * R_net * lifetime / (mode_fraction * cells)
heat = density * power * q         # W/cm^3
heat_capacity = 1.7                # J/(cm^3 K)
heating = heat / heat_capacity * 1e-9   # K/ns

print(f"field = {field_cm/1e3:.0f} kV/cm; temperature = {temperature:.0f} K")
print(f"drift velocity = {velocity_cm:.2e} cm/s")
print(f"phonon energy = {E_ph*1e3:.0f} meV")
print(f"power per electron = {power:.3e} eV/s = {power*q*1e6:.3f} uW")
print(f"net emission rate = {R_net:.3e} 1/s = {R_net*1e-12:.1f} per ps")
print(f"time per net phonon = {1e15/R_net:.1f} fs")
print(f"drift distance per net phonon = {E_ph/field_cm*1e7:.2f} nm")
print(f"phonon occupation N = {N_ph:.4f}")
print(f"lower bound on gross emission = {(N_ph+1)*R_net:.3e} 1/s")
print("Monte Carlo, 60 meV phonons and elastic scattering:")
print(f"  mass = {mass/m_e:.2f} m_e; nonparabolicity = {a:.2f} 1/eV")
print(f"  electrons = {n_electrons}; time step = {dt*1e15:.1f} fs")
print(f"  averaging window = {warm*dt*1e12:.1f} to {steps*dt*1e12:.1f} ps")
print(f"  drift velocity = {v_mc*100:.3e} cm/s")
print(f"  mean energy = {W_mc:.3f} eV; at start = {W_start:.4f} eV")
print(f"  emission rate = {rates[0]:.3e} 1/s")
print(f"  absorption rate = {rates[1]:.3e} 1/s")
print(f"  counted net rate = {net_mc:.3e} 1/s")
print(f"  qFv/E_ph = {formula_mc:.3e} 1/s")
print(f"  mismatch = {100*(net_mc/formula_mc-1):.2f} %")
print(f"  gross emission / net emission = {rates[0]/net_mc:.3f}")
print(f"  elastic scattering rate = {rates[2]+rates[3]:.3e} 1/s")
print(f"  start-up time scale = {tau_W*1e12:.3f} ps")
print(f"  start-up length scale = {length_W*1e9:.1f} nm")
print(f"First {early*dt*1e15:.0f} fs after switch-on, per electron:")
print(f"  field work = {input_early*1e3:.2f} meV")
print(f"  stored energy = {stored_early*1e3:.2f} meV")
print(f"  net energy to phonons = {phonon_early*1e3:.2f} meV")
print("Zero field, Monte Carlo:")
print(f"  emission = {r_zero[0]:.3e} 1/s; absorption = {r_zero[1]:.3e} 1/s")
print(f"With {E_low*1e3:.0f} meV phonons replacing elastic scattering:")
print(f"  drift velocity = {v_two*100:.3e} cm/s; mean energy = {W_two:.3f} eV")
print(f"  net 60 meV rate = {net_opt:.3e} 1/s")
print(f"  net 20 meV rate = {net_low:.3e} 1/s")
print(f"  power in = {input_two:.3e} eV/s; to phonons = {loss_two:.3e} eV/s")
print(f"  energy share of 20 meV phonons = {100*low_share:.1f} %")
print(f"Ellipsoidal valley: work = {work:.6f} eV; gain = {gain:.6f} eV")
print("Neglected effects, rough silicon-like inputs:")
print(f"  ionization law: a = {ion_a:.1e} 1/cm, b = {ion_b:.1e} V/cm")
print(f"  ionization coefficient = {ion_coefficient:.2f} 1/cm")
print(f"  gap = {gap:.2f} eV; ionization energy share = {ion_share:.1e}")
print(f"  tunnel mass = {m_tunnel/m_e:.1f} m_e; WKB exponent = {wkb:.0f}")
print(f"  electron density = {density:.1e} 1/cm^3; N_c = {N_c:.2e} 1/cm^3")
print(f"  density / N_c = {density/N_c:.4f}")
print(f"  phonon lifetime = {lifetime*1e12:.0f} ps; modes = {mode_fraction:.1f}")
print(f"  added occupation = {extra_N:.4f}; relative to N = {extra_N/N_ph:.3f}")
print(f"  heat density = {heat:.2e} W/cm^3")
print(f"  heat capacity = {heat_capacity:.1f} J/(cm^3 K)")
print(f"  heating without heat removal = {heating:.1f} K/ns")
print("every check passed")
```

It prints:

```
field = 100 kV/cm; temperature = 300 K
drift velocity = 1.00e+07 cm/s
phonon energy = 60 meV
power per electron = 1.000e+12 eV/s = 0.160 uW
net emission rate = 1.667e+13 1/s = 16.7 per ps
time per net phonon = 60.0 fs
drift distance per net phonon = 6.00 nm
phonon occupation N = 0.1089
lower bound on gross emission = 1.848e+13 1/s
Monte Carlo, 60 meV phonons and elastic scattering:
  mass = 0.26 m_e; nonparabolicity = 0.50 1/eV
  electrons = 2000; time step = 0.5 fs
  averaging window = 2.0 to 4.0 ps
  drift velocity = 8.235e+06 cm/s
  mean energy = 0.339 eV; at start = 0.0380 eV
  emission rate = 1.594e+13 1/s
  absorption rate = 2.171e+12 1/s
  counted net rate = 1.377e+13 1/s
  qFv/E_ph = 1.372e+13 1/s
  mismatch = 0.33 %
  gross emission / net emission = 1.158
  elastic scattering rate = 2.560e+13 1/s
  start-up time scale = 0.366 ps
  start-up length scale = 30.1 nm
First 50 fs after switch-on, per electron:
  field work = 64.58 meV
  stored energy = 61.52 meV
  net energy to phonons = 3.06 meV
Zero field, Monte Carlo:
  emission = 7.710e+11 1/s; absorption = 7.710e+11 1/s
With 20 meV phonons replacing elastic scattering:
  drift velocity = 9.177e+06 cm/s; mean energy = 0.313 eV
  net 60 meV rate = 1.273e+13 1/s
  net 20 meV rate = 7.550e+12 1/s
  power in = 9.177e+11 eV/s; to phonons = 9.149e+11 eV/s
  energy share of 20 meV phonons = 16.5 %
Ellipsoidal valley: work = 0.012123 eV; gain = 0.012123 eV
Neglected effects, rough silicon-like inputs:
  ionization law: a = 7.0e+05 1/cm, b = 1.2e+06 V/cm
  ionization coefficient = 4.30 1/cm
  gap = 1.12 eV; ionization energy share = 4.8e-05
  tunnel mass = 0.2 m_e; WKB exponent = 362
  electron density = 1.0e+17 1/cm^3; N_c = 2.73e+19 1/cm^3
  density / N_c = 0.0037
  phonon lifetime = 5 ps; modes = 0.1
  added occupation = 0.0033; relative to N = 0.031
  heat density = 1.60e+10 W/cm^3
  heat capacity = 1.7 J/(cm^3 K)
  heating without heat removal = 9.4 K/ns
every check passed
```
